# Exchange splitting and the spin-forbidden 4f–5d band of Tb$^{3+}$: test program

```python
# Tb3+ 4f8 (7F6) -> 4f7 5d. Hartree atomic units. Results under test:
#  gap1 = E(7D)-E(9D) = 8 sum_k w_k G^k, w_k = 3j(2 k 3;0 0 0)^2, k=1,3,5 (core frozen as 8S);
#  K = 7 sum w_k G^k, J = K/7; on 8S x d exchange gives 9D at -7J and 7D at +J;
#  5d spin-orbit zeta_d within 8S x d: S(9D5)/S(7D5) = tan^2(theta), tan(2 theta) = (sqrt21/2) zeta_d/(gap1-zeta_d);
#  for n>=8 the lowest 4f^(n-1)5d term has spin one unit above the 4f^n ground term.
# F^k, G^k: Slater integrals; S: line strength from 7F6. Radial functions: ROHF of Tb4+ 8S with
# spin-free X2C-1e, 5d in the frozen spin-averaged core. Many-electron side: explicit determinants.
import numpy as np, scipy.sparse as sp
from functools import lru_cache
from math import factorial
from scipy.linalg import eigh, cholesky, solve_triangular, block_diag
from scipy.sparse.linalg import eigsh
from scipy.special import gamma, lpmv
from scipy.constants import physical_constants as pc, alpha
from sympy.physics.wigner import wigner_3j
from pyscf import gto, scf
from pyscf.x2c import sfx2c1e
EV = pc['Hartree energy in eV'][0]; CM = pc['hartree-inverse meter relationship'][0]/100
Z, c, nocc, KS = 65, 1/alpha, [5, 4, 2, 1], (1, 3, 5)
@lru_cache(None)
def w3(a, k, b): return float(wigner_3j(a, k, b, 0, 0, 0)**2)

# ---------- radial Hartree-Fock ----------
x = np.linspace(np.log(2e-6), np.log(25.0), 1200); r = np.exp(x); wt = r*(x[1]-x[0])
def cum(g):  # cumulative trapezoid with end correction, fourth order
    d = np.gradient(g, axis=-1)
    return np.cumsum(g, -1) - 0.5*g - 0.5*g[..., :1] - (d-d[..., :1])/12
def pot(k, rho):
    return cum(rho*(r**k*wt))/r**(k+1) + r**k*cum((rho*(wt/r**(k+1)))[..., ::-1])[..., ::-1]
def setup(exps):
    out = []
    for l, a in enumerate(exps):
        I = lambda n, p: gamma((n+1)/2)/(2*p**((n+1)/2))
        N = I(2*l+2, 2*a)**-0.5; NN = np.outer(N, N); p = a[:, None]+a[None, :]
        def grad(s):
            g = 4*np.outer(a, a)*I(2*l+4+s, p)
            if l > 0: g = g + l*(2*l+1)*I(2*l+s, p) - 2*l*p*I(2*l+2+s, p)
            return NN*g
        S, T, V, W = NN*I(2*l+2, p), grad(0)/2, -Z*NN*I(2*l+1, p), -Z*grad(-1)
        n = len(a)
        e, v = eigh(np.block([[V, T], [T, W/(4*c*c)-T]]), block_diag(S, T/(2*c*c)))
        L = cholesky(S, lower=True); u, _, vt = np.linalg.svd(L.T@v[:n, n:]); U = u@vt
        chi = N[:, None]*r**(l+1)*np.exp(-a[:, None]*r*r)
        out.append((L, (U*e[n:])@U.T, solve_triangular(L, chi, lower=True)))
    return out
def two_electron(B, C):
    P = [C[l].T@B[l][2] for l in range(4)]
    rho = sum((7 if l == 3 else 2*(2*l+1))*(P[l]**2).sum(0) for l in range(4))
    vh = pot(0, rho); Jm, Kc, Kf = [], [], []
    for l in range(4):
        phi = B[l][2]; Jm.append((phi*(vh*wt))@phi.T); K = [0.0, 0.0]
        for l2 in range(4):
            for orb in P[l2]:
                pair = phi*orb
                for k in range(abs(l-l2), l+l2+1, 2):
                    K[l2 == 3] = K[l2 == 3] + (2*l2+1)*w3(l, k, l2)*((pair*wt)@pot(k, pair).T)
        Kc.append((K[0]+K[0].T)/2); Kf.append((K[1]+K[1].T)/2)
    return Jm, Kc, Kf, P, rho
def guess(B):
    zeff = 4 + (Z-4)/(1+0.53625*r*Z**(1/3)/0.8853)**2
    return [eigh(h+(phi*((Z-zeff)/r*wt))@phi.T)[1][:, :nocc[l]] for l, (L, h, phi) in enumerate(B)]
def atom(exps):
    B = setup(exps); C = guess(B); Fs, Es = [], []
    for it in range(60):
        Jm, Kc, Kf, P, rho = two_electron(B, C)
        F = [B[l][1]+Jm[l]-Kc[l]-(1.0 if l == 3 else 0.5)*Kf[l] for l in range(4)]
        err = np.concatenate([(F[l]@C[l]@C[l].T-C[l]@C[l].T@F[l]).ravel() for l in range(4)])
        if abs(err).max() < 1e-6: break
        Fs, Es = (Fs+[F])[-8:], (Es+[err])[-8:]; m = len(Es)
        M = np.ones((m+1, m+1)); M[m, m] = 0; E = np.array(Es); G_ = E@E.T
        M[:m, :m] = G_/G_.diagonal().max()
        co = np.linalg.lstsq(M, np.eye(m+1)[m], rcond=1e-14)[0][:m]
        C = [eigh(sum(co[i]*Fs[i][l] for i in range(m)))[1][:, :nocc[l]] for l in range(4)]
    assert abs(err).max() < 1e-6
    ed, vd = eigh(F[2]); Pf, Pd = P[3][0], vd[:, 2]@B[2][2]; virt = vd[:, 2:]
    F0 = F[2]+0.5*Kf[2]
    relaxed = eigh(virt.T@(F0+Kf[2]/7)@virt)[0][0]-eigh(virt.T@(F0-Kf[2])@virt)[0][0]
    R = lambda k, u, v: float(np.sum(u*pot(k, v)*wt))
    zeta = lambda Pn, dens: float(alpha**2/2*np.sum(Pn**2*(Z-cum(dens*wt))/r**3*wt))
    return dict(Fff={k: R(k, Pf*Pf, Pf*Pf) for k in (2, 4, 6)}, Ffd={k: R(k, Pf*Pf, Pd*Pd) for k in (2, 4)},
                G={k: R(k, Pf*Pd, Pf*Pd) for k in KS}, zf=zeta(Pf, rho-Pf**2), zd=zeta(Pd, rho),
                rf=np.sum(Pf**2*r*wt), rd=np.sum(Pd**2*r*wt), ef=eigh(F[3])[0][0], ed=ed[2], relaxed=relaxed)

# radial machinery against pyscf analytic integrals in a small basis
small = [0.3*4.5**np.arange(8), 0.4*4.0**np.arange(6), 0.2*3.5**np.arange(5), 0.5*3.5**np.arange(3)]
B = setup(small); C = guess(B); Jm, Kc, Kf, _, _ = two_electron(B, C)
mol = gto.M(atom='Tb 0 0 0', charge=4, spin=7, verbose=0,
            basis={'Tb': [[l, [float(a), 1.0]] for l in range(4) for a in small[l]]})
expand = lambda A: block_diag(*[np.kron(A[l], np.eye(2*l+1)) for l in range(4)])
ao = lambda A: expand([B[l][0]@A[l]@B[l][0].T for l in range(4)])
Cao = [solve_triangular(B[l][0].T, C[l], lower=False) for l in range(4)]
Da = [u@u.T for u in Cao]; Db = Da[:3]+[0*Da[3]]
vj, vk = scf.hf.get_jk(mol, np.array([expand(Da), expand(Db)]), hermi=1)
helper = getattr(sfx2c1e, 'SpinFreeX2CHelper', None) or sfx2c1e.SpinFreeX2C
hx = helper(mol).get_hcore()
assert abs(mol.intor('int1e_ovlp')-ao([np.eye(len(a)) for a in small])).max() < 1e-10
assert abs(hx-ao([b[1] for b in B])).max() < 1e-7*abs(hx).max()
assert abs(vj[0]+vj[1]-ao(Jm)).max() < 1e-5*abs(vj).max()
assert abs(vk[1]-ao(Kc)).max() < 1e-5*abs(vk).max() and abs(vk[0]-vk[1]-ao(Kf)).max() < 5e-5

basis = lambda s: [a0*q**(np.arange(n)+s) for a0, q, n in ((.05, 2.2, 26), (.08, 2.2, 22), (.04, 2., 20), (.1, 2., 15))]
A = atom(basis(0.0)); A2 = atom(basis(0.5))
Fff, Ffd, G, zf, zd = A['Fff'], A['Ffd'], A['G'], A['zf'], A['zd']
assert min(G.values()) > 0
Jx = sum(w3(2, k, 3)*G[k] for k in KS); K = 7*Jx; gap1 = 8*Jx
gap1_alt = 8*sum(w3(2, k, 3)*A2['G'][k] for k in KS)
assert abs(gap1_alt/gap1-1) < 0.01

# ---------- angular integrals by quadrature ----------
xg, wg = np.polynomial.legendre.leggauss(12)
def theta(l, m):
    a = abs(m); t = np.sqrt((2*l+1)/2*factorial(l-a)/factorial(l+a))*lpmv(a, l, xg)
    return t*(-1)**a if m < 0 else t
@lru_cache(None)
def ck(l, m, k, l2, m2):  # <l m|C^k_q|l2 m2>, q = m-m2
    if abs(m-m2) > k: return 0.0
    v = float(np.sum(wg*theta(l, m)*theta(k, m-m2)*theta(l2, m2))*np.sqrt(2/(2*k+1)))
    return v if abs(v) > 1e-13 else 0.0
for k in KS:
    for m in range(-2, 3):
        assert abs(sum(ck(2, m, k, 3, m2)**2 for m2 in range(-3, 4))-7*w3(2, k, 3)) < 1e-12

# ---------- determinants: f Fock space (mode = 7*spin+m+3) times one d electron (5*spin+m+2) ----------
NF = 1 << 14; st = np.arange(NF); pop = np.array([bin(i).count('1') for i in range(NF)])
par = lambda s, p: 1.0-2.0*(pop[s & ((1 << p)-1)] % 2)
@lru_cache(None)
def Epq(p, q):
    s = st[(st >> q) & 1 == 1]; mid = s ^ (1 << q); ok = (mid >> p) & 1 == 0; s, mid = s[ok], mid[ok]
    return mid | (1 << p), s, par(s, q)*par(mid, p)
def assemble(terms, dim):  # terms: (coef, p, q, d1, d2)
    R_, C_, V_ = [], [], []
    for co, p, q, d1, d2 in terms:
        a, b, s = Epq(p, q); R_.append(a+d1*NF); C_.append(b+d2*NF); V_.append(co*s)
    return sp.csr_matrix((np.concatenate(V_), (np.concatenate(R_), np.concatenate(C_))), shape=(dim, dim))
onebody = lambda M: assemble([(M[p, q], p, q, 0, 0) for p, q in zip(*np.nonzero(M))], NF)
def one_el(l):
    m = np.arange(-l, l+1); lp = np.diag(np.sqrt(l*(l+1)-m[:-1]*(m[:-1]+1.0)), -1)
    s_p = np.array([[0., 1.], [0., 0.]])
    ls = np.kron(np.diag([.5, -.5]), np.diag(m*1.0))+0.5*(np.kron(s_p.T, lp)+np.kron(s_p, lp.T))
    return np.kron(np.eye(2), lp), np.kron(s_p, np.eye(2*l+1)), ls
lpf, spf, lsf = one_el(3); lpd, spd, lsd = one_el(2)
mf, md = range(-3, 4), range(-2, 3)
Hff = sp.csr_matrix((NF, NF))
for k in (2, 4, 6):
    acc = sp.diags(-7*w3(3, k, 3)*pop)
    for q in range(-k, k+1):
        T = onebody(np.kron(np.eye(2), np.array([[ck(3, a, k, 3, b)*(a-b == q) for b in mf] for a in mf])))
        acc = acc+T@T.T
    Hff = (Hff+0.5*Fff[k]*acc).tocsr()
quads = [(a, b, d, e) for a in mf for b in mf for d in md for e in md if a+d == b+e]
spins = [(0, 0), (0, 1), (1, 0), (1, 1)]
D = {k: assemble([(ck(3, a, k, 3, b)*ck(2, e, k, 2, d), 7*s+a+3, 7*s+b+3, 5*t+d+2, 5*t+e+2)
     for a, b, d, e in quads for s, t in spins if ck(3, a, k, 3, b)*ck(2, e, k, 2, d) != 0], 10*NF) for k in (2, 4)}
X = {k: assemble([(-ck(2, e, k, 3, a)*ck(2, d, k, 3, b), 7*s+a+3, 7*t+b+3, 5*t+d+2, 5*s+e+2)
     for a, b, d, e in quads for s, t in spins if ck(2, e, k, 3, a)*ck(2, d, k, 3, b) != 0], 10*NF) for k in KS}
Hx = sum(G[k]*X[k] for k in KS).tocsr(); Hfd = (Hx+sum(Ffd[k]*D[k] for k in (2, 4))).tocsr()
SOf, Spf, Lpf = onebody(lsf), onebody(spf).tocsc(), onebody(lpf).tocsc()
SOd = sp.kron(lsd, sp.identity(NF), format='csr')
tot = lambda Of, od: (sp.kron(sp.identity(10), Of)+sp.kron(od, sp.identity(NF))).tocsc()
Sp, Lp = tot(Spf, spd), tot(Lpf, lpd); Jp = (Sp+Lp).tocsc(); Jpf = (Spf+Lpf).tocsc()
ms2f = pop[st & 127]-pop[st >> 7]; mlf = sum(((st >> p) & 1)*(p % 7-3) for p in range(14))
nG = np.tile(pop, 10); ms2 = np.concatenate([ms2f+1-2*(d//5) for d in range(10)])
ml = np.concatenate([mlf+d % 5-2 for d in range(10)])
def block(idx, core, zeta_d=0.0):
    parts = [idx[idx//NF == d] % NF for d in range(10)]
    H = sp.block_diag([core[i][:, i] for i in parts if len(i)])+Hfd[idx][:, idx]+zeta_d*SOd[idx][:, idx]
    return H.tocsr()
def casimir(up, idx, V, M):
    Bm = up[:, idx]; return np.sum(V*((Bm.T@Bm)@V), 0)+M*M+M
def lowest(H, k=1):
    if H.shape[0] < 300: e, v = eigh(H.toarray()); return e[:k], v[:, :k]
    e, v = eigsh(H, k=k, which='SA', ncv=40, tol=1e-12, v0=np.random.default_rng(1).normal(size=H.shape[0]))
    o = np.argsort(e); return e[o], v[:, o]
def dipole(g, q):
    out = np.zeros(10*NF)
    for p in range(14):
        m = p % 7-3
        if abs(m+q) <= 2:
            s = st[(st >> p) & 1 == 1]
            out[(5*(p//7)+m+q+2)*NF+(s ^ (1 << p))] += ck(2, m+q, 1, 3, m)*par(s, p)*g[s]
    return out

# projection on 8S x d with M_J = 5
top = np.zeros(NF); top[127] = 1; low = Spf.T@top; low /= np.linalg.norm(low)
Pm = np.zeros((10*NF, 3)); Pm[3*NF:4*NF, 0] = top; Pm[9*NF:, 1] = top; Pm[4*NF:5*NF, 2] = low
proj = lambda O: Pm.T@(O@Pm)
for k in KS: assert np.allclose(eigh(proj(X[k]))[0], np.array([-7, -7, 1])*w3(2, k, 3), atol=1e-12)
for k in (2, 4): assert abs(proj(D[k])).max() < 1e-12
assert abs(top@(SOf@top)) < 1e-12 and abs(low@(SOf@low)) < 1e-12
E8S = top@(Hff@top)
pure = np.zeros(NF); pure[127 | (1 << 13)] = 1; dip0 = dipole(pure, -1)
em, vm = eigh(proj(Hx)+zd*proj(SOd)+K*np.eye(3)); Im = (vm.T@(Pm.T@dip0))**2
b = np.sqrt(21)/4*zd; th = 0.5*np.arctan2(2*b, gap1-zd)
mid, half = (gap1-zd/2)/2, np.hypot((gap1-zd)/2, b)
assert np.allclose(em, [mid-half, zd, mid+half], atol=1e-11)
assert abs(Im[0]/Im[2]/np.tan(th)**2-1) < 1e-9 and Im[1]/Im[2] < 1e-20

# full LS diagonalization, M_S = 3, M_L = 2
idx = np.nonzero((nG == 7) & (ms2 == 6) & (ml == 2))[0]
def ls_gap(scale):
    e, v = lowest(block(idx, scale*Hff), 2)
    assert np.allclose(casimir(Sp, idx, v, 3), [20, 12], atol=1e-7)
    assert np.allclose(casimir(Lp, idx, v, 2), [6, 6], atol=1e-7)
    assert abs(e[0]-(scale*E8S-K)) < 1e-10*scale
    return e[1]-e[0], (v.T@dip0[idx])**2, np.sum((Pm[idx].T@v[:, 1])**2)
gapLS, Ils, parent = ls_gap(1.0)
assert 0 < gapLS < gap1 and Ils[0] < 1e-20 and Ils[1] > 1e-3
d3, d4 = gap1-ls_gap(1e2)[0], gap1-ls_gap(1e3)[0]
assert 0 < d4 < 1e-3*gap1 and abs(d3/d4/10-1) < 0.05

# full spin-orbit calculation, line strengths from 7F6
i5 = np.nonzero((nG == 7) & (ms2+2*ml == 10))[0]; i6 = np.nonzero((pop == 8) & (ms2f+2*mlf == 12))[0]
def spectrum(zeta_f, zeta_d):
    core = (Hff+zeta_f*SOf).tocsr(); vg = lowest(core[i6][:, i6])[1]
    assert abs(casimir(Jpf, i6, vg, 6)[0]-42) < 1e-7
    g = np.zeros(NF); g[i6] = vg[:, 0]
    e, v = lowest(block(i5, core, zeta_d), 3); j2, s2 = casimir(Jp, i5, v, 5), None
    assert np.allclose(j2, [30, 42, 30], atol=1e-5)
    msv = ms2[i5][:, None]/2; Bm = Sp[:, i5]
    s2 = np.sum(v*((Bm.T@Bm)@v)+v*v*(msv**2+msv), 0)
    assert min(s2[:2]) > 18 and abs(s2[2]-12) < 1
    S = (v.T@dipole(g, -1)[i5])**2/np.array([float(wigner_3j(j, 1, 6, -5, -1, 6)**2) for j in (5, 6, 5)])
    return e, s2, S[:2]/S[2], g[127 | (1 << 13)]**2
eS, s2S, rat, purity = spectrum(zf, zd); rat_d = spectrum(0.0, zd)[2]
assert rat_d[1] < 1e-10 and rat[1] > 1e-6 and rat.sum() < 0.2
scal = spectrum(.1*zf, .1*zd)[2].sum()/spectrum(.05*zf, .05*zd)[2].sum()
assert abs(scal/4-1) < 0.1

main = lambda t, v: print(f"{t} = {v:.5f} Eh = {v*CM:.0f} cm-1 = {v*EV:.3f} eV")
print(f"Z = {Z}; basis s,p,d,f = {[len(a) for a in basis(0)]}")
print(f"<r>4f = {A['rf']:.4f} bohr, <r>5d = {A['rd']:.4f} bohr")
print(f"orbital energy 4f = {A['ef']:.4f} Eh, 5d (spin-averaged) = {A['ed']:.4f} Eh")
print("F2,F4,F6(ff) = "+", ".join(f"{Fff[k]:.5f}" for k in (2, 4, 6))+" Eh")
print(f"F2,F4(fd) = {Ffd[2]:.5f}, {Ffd[4]:.5f} Eh")
for k in KS:
    print(f"k={k}: G = {G[k]:.5f} Eh, w = {wigner_3j(2, k, 3, 0, 0, 0)**2}, 8w = {8*w3(2, k, 3):.5f}, 8wG = {8*w3(2, k, 3)*G[k]:.5f} Eh")
print(f"J = {Jx:.6f} Eh, K = 7J = {K:.5f} Eh")
main("gap1 (first order)", gap1)
print(f"gap1 with shifted basis = {gap1_alt:.5f} Eh")
main("gap, 5d relaxed per term, 8S core", A['relaxed'])
main("gap, full LS diagonalization", gapLS)
print(f"gap1 - gap(LS) = {gap1-gapLS:.5f} Eh; 8S-parent weight of 7D = {parent:.4f}")
print(f"gap1 - gap with F(ff) x100, x1000 = {d3:.3e}, {d4:.3e} Eh")
print(f"zeta_f = {zf:.6f} Eh, zeta_d = {zd:.6f} Eh")
print(f"model: coupling sqrt21/4 zeta_d = {b:.6f} Eh, gap1-zeta_d = {gap1-zd:.5f} Eh")
print(f"model levels 9D5,9D6,7D5 = {em[0]:.5f}, {em[1]:.5f}, {em[2]:.5f} Eh (from 9D centre)")
print(f"model theta = {th:.4f} rad, tan^2 = {np.tan(th)**2:.5f}, perturbative = {(b/(gap1-zd))**2:.5f}")
print(f"block sizes: LS {len(idx)}, f7d MJ=5 {len(i5)}, f8 MJ=6 {len(i6)}")
print(f"full SO: 9D6-9D5 = {eS[1]-eS[0]:.5f} Eh; 7F weight of ground level = {purity:.4f}")
main("full SO: 7D5-9D5", eS[2]-eS[0])
print(f"full SO <S^2> 9D5,9D6,7D5 = {s2S[0]:.3f}, {s2S[1]:.3f}, {s2S[2]:.3f}")
print(f"S(9D5)/S(7D5), zeta_f = 0: {rat_d[0]:.5f}")
print(f"full S(9D5)/S(7D5) = {rat[0]:.5f}, S(9D6)/S(7D5) = {rat[1]:.5f}, sum = {rat.sum():.5f}")
print(f"forbidden ratio at 0.1 zeta over 0.05 zeta = {scal:.3f}")

# scan over n with the Tb integrals held fixed, no spin-orbit
print("n: 2S+1 of f^n ground, 2S+1 of lowest f^(n-1)d, lowest ground-spin term above it")
mult = lambda s2: np.sqrt(1+4*s2)
for n in range(1, 15):
    m0 = n % 2; i = np.nonzero((pop == n) & (ms2f == m0) & (mlf == 0))[0]
    mg = mult(casimir(Spf, i, lowest(Hff[i][:, i])[1], m0/2)[0])
    assert abs(mg-(min(n, 14-n)+1)) < 1e-6
    mg = int(round(mg)); i = np.nonzero((nG == n-1) & (ms2 == m0) & (ml == 0))[0]
    e0, v0 = lowest(block(i, Hff)); me = mult(casimir(Sp, i, v0, m0/2)[0])
    assert abs(me-round(me)) < 1e-4
    i = np.nonzero((nG == n-1) & (ms2 == mg-1) & (ml == 0))[0]
    e, v = eigh(block(i, Hff).toarray()); mm = mult(casimir(Sp, i, v, (mg-1)/2))
    up = e[abs(mm-mg) < 1e-4][0]-e0[0]
    if n >= 8: assert round(me) == mg+2 and up > 1e-6
    else: assert mm.max() < mg+1e-4
    if n == 8: assert abs(up-gapLS) < 1e-9
    print(f"n={n}: {mg}, {int(round(me))}, {abs(up):.5f} Eh")
print("done: every assertion held")
```

It prints:

```
Z = 65; basis s,p,d,f = [26, 22, 20, 15]
<r>4f = 0.7537 bohr, <r>5d = 2.1005 bohr
orbital energy 4f = -2.5838 Eh, 5d (spin-averaged) = -1.1300 Eh
F2,F4,F6(ff) = 0.59138, 0.37349, 0.26941 Eh
F2,F4(fd) = 0.13156, 0.06209 Eh
k=1: G = 0.05073 Eh, w = 3/35, 8w = 0.68571, 8wG = 0.03478 Eh
k=3: G = 0.04394 Eh, w = 4/105, 8w = 0.30476, 8wG = 0.01339 Eh
k=5: G = 0.03420 Eh, w = 10/231, 8w = 0.34632, 8wG = 0.01184 Eh
J = 0.007502 Eh, K = 7J = 0.05252 Eh
gap1 (first order) = 0.06002 Eh = 13173 cm-1 = 1.633 eV
gap1 with shifted basis = 0.06002 Eh
gap, 5d relaxed per term, 8S core = 0.05953 Eh = 13065 cm-1 = 1.620 eV
gap, full LS diagonalization = 0.05348 Eh = 11737 cm-1 = 1.455 eV
gap1 - gap(LS) = 0.00654 Eh; 8S-parent weight of 7D = 0.9709
gap1 - gap with F(ff) x100, x1000 = 5.564e-05, 5.555e-06 Eh
zeta_f = 0.009648 Eh, zeta_d = 0.006908 Eh
model: coupling sqrt21/4 zeta_d = 0.007914 Eh, gap1-zeta_d = 0.05311 Eh
model levels 9D5,9D6,7D5 = 0.00057, 0.00691, 0.05599 Eh (from 9D centre)
model theta = 0.1448 rad, tan^2 = 0.02127, perturbative = 0.02221
block sizes: LS 26, f7d MJ=5 1671, f8 MJ=6 105
full SO: 9D6-9D5 = 0.00711 Eh; 7F weight of ground level = 0.9577
full SO: 7D5-9D5 = 0.05110 Eh = 11215 cm-1 = 1.390 eV
full SO <S^2> 9D5,9D6,7D5 = 19.421, 19.762, 12.164
S(9D5)/S(7D5), zeta_f = 0: 0.02892
full S(9D5)/S(7D5) = 0.01749, S(9D6)/S(7D5) = 0.00113, sum = 0.01862
forbidden ratio at 0.1 zeta over 0.05 zeta = 4.059
n: 2S+1 of f^n ground, 2S+1 of lowest f^(n-1)d, lowest ground-spin term above it
n=1: 2, 2, 0.00000 Eh
n=2: 3, 1, 0.00968 Eh
n=3: 4, 2, 0.00663 Eh
n=4: 5, 5, 0.00000 Eh
n=5: 6, 6, 0.00000 Eh
n=6: 7, 7, 0.00000 Eh
n=7: 8, 8, 0.00000 Eh
n=8: 7, 9, 0.05348 Eh
n=9: 6, 8, 0.05421 Eh
n=10: 5, 7, 0.05108 Eh
n=11: 4, 6, 0.03116 Eh
n=12: 3, 5, 0.01740 Eh
n=13: 2, 4, 0.02508 Eh
n=14: 1, 3, 0.03261 Eh
done: every assertion held
```
